# Why Density Detection Moves the Thompson Peak from U/2 to U/5: verification in Python

```python
"""Result under test: sputtered atoms with Thompson flux spectrum
F(E) ~ E/(E+U)^3 (peak U/2) have density spectrum n(E)=F/v ~ sqrt(E)/(E+U)^3
(peak U/5). E: emitted energy, U: surface binding energy, v: atom speed,
m: atom mass. Reduced variables: x=E/U, speed in units of sqrt(2U/m).
The laws are tested by a collision cascade and by snapshots of moving atoms."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(7)


def flux(x):
    return x / (1 + x)**3


def density(x):
    return flux(x) / np.sqrt(x)


def flux_cdf(x):
    return (x / (1 + x))**2


def density_cdf(x):
    phi = np.arctan(np.sqrt(x))
    return 2 / np.pi * (phi - np.sin(4 * phi) / 4)


def peak(function, low=1e-4, high=3.0):
    found = minimize_scalar(lambda x: -function(x), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-9})
    return found.x


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Example inputs: rough values for copper sputtered by argon ions
U = 3.5                    # eV
ion_energy = 500.0         # eV
mass_cu, mass_ar = 63.55, 39.95   # atomic mass units
transfer = 4 * mass_cu * mass_ar / (mass_cu + mass_ar)**2
recoil_max = transfer * ion_energy
e0 = recoil_max / U        # primary recoil energy in units of U
x_max = e0 - 1

# Collision cascade: uniform energy sharing between two equal masses
n_cascades = 6000
moving = np.full(n_cascades, e0)
flights = []
while moving.size:
    share = rng.random(moving.size)
    moving = np.concatenate((share * moving, (1 - share) * moving))
    moving = moving[moving > 1]
    flights.append(moving)
flights = np.concatenate(flights)
cascade_error = 0.0
for threshold in (1.0, 5.0, 20.0):
    counted = np.sum(flights > threshold) / n_cascades
    predicted = 2 * (e0 / threshold - 1)
    cascade_error = max(cascade_error, abs(counted / predicted - 1))
assert cascade_error < 0.02   # counting noise is below one percent

# Internal flux, assumed isotropic, crosses a planar barrier
mu2_inside = rng.random(flights.size)     # cosine-weighted directions
normal_energy = flights * mu2_inside
escaped = normal_energy > 1
x_out = flights[escaped] - 1
mu2_out = (normal_energy[escaped] - 1) / x_out
test_x = np.array([0.1, 0.2, 0.5, 1.0, 2.0, 5.0, 20.0])
mc_flux_cdf = np.array([np.mean(x_out < x) for x in test_x])
flux_error = np.max(abs(mc_flux_cdf - flux_cdf(test_x) / flux_cdf(x_max)))
assert flux_error < 0.006
for chosen in (x_out < 1, x_out > 5):
    assert abs(np.mean(mu2_out[chosen]) - 0.5) < 0.006
    assert abs(np.mean(mu2_out[chosen] < 0.25) - 0.25) < 0.006

# Snapshot of a steady stream: no velocity weight is inserted
x_floor = 0.02             # slower atoms may not have arrived yet
x_stream = np.tile(x_out, 6)
age = rng.random(x_stream.size) * 2 / np.sqrt(x_floor)
position = np.sqrt(x_stream) * age
x_seen = x_stream[(position > 1) & (position < 2) & (x_stream > x_floor)]


def conditional(cdf, x):
    return (cdf(x) - cdf(x_floor)) / (cdf(x_max) - cdf(x_floor))


mc_density_cdf = np.array([np.mean(x_seen < x) for x in test_x])
density_error = np.max(abs(mc_density_cdf - conditional(density_cdf, test_x)))
assert density_error < 0.008
weight = np.sqrt(x_seen)
recovered = np.array([weight[x_seen < x].sum() for x in test_x]) / weight.sum()
recovery_error = np.max(abs(recovered - conditional(flux_cdf, test_x)))
assert recovery_error < 0.012


def band_ratio(samples):
    near_fifth = np.sum(abs(samples - 0.2) < 0.05)
    near_half = np.sum(abs(samples - 0.5) < 0.05)
    return near_fifth / near_half


flux_ratio, density_ratio = band_ratio(x_out), band_ratio(x_seen)
assert flux_ratio < 0.9 and density_ratio > 1.1

# Peaks and integrals from the definitions
x_flux, x_density = peak(flux), peak(density)
assert abs(x_flux - 1 / 2) < 1e-6 and abs(x_density - 1 / 5) < 1e-6
flux_norm = quad(flux, 0, np.inf)[0]
density_norm = quad(density, 0, np.inf)[0]
for x in test_x:
    assert abs(quad(flux, 0, x)[0] / flux_norm - flux_cdf(x)) < 1e-7
    assert abs(quad(density, 0, x)[0] / density_norm - density_cdf(x)) < 1e-7
mean_density = quad(lambda x: x * density(x), 0, np.inf)[0] / density_norm
assert abs(mean_density - 3) < 1e-5
mean_speed = flux_norm / density_norm
assert abs(mean_speed - 4 / np.pi) < 1e-7
speed = np.arange(0.01, 3, 0.001)
v_flux = speed[np.argmax(np.gradient(flux_cdf(speed**2), speed))]
v_density = speed[np.argmax(np.gradient(density_cdf(speed**2), speed))]
assert abs(v_flux**2 - 1) < 0.005 and abs(v_density**2 - 0.5) < 0.005

# Mean energies with a sharp upper limit at the largest recoil energy minus U
means = []
for spectrum in (flux, density):
    top = quad(lambda x: x * spectrum(x), 0, x_max, limit=200)[0]
    means.append(U * top / quad(spectrum, 0, x_max, limit=200)[0])

# Neglected effects: finite recoil energy and softer collision law
def cutoff(x):
    return 1 - np.sqrt((1 + x) / e0)


cut_flux = U * peak(lambda x: flux(x) * cutoff(x))
cut_density = U * peak(lambda x: density(x) * cutoff(x))
q = 0.2
soft_flux = peak(lambda x: x / (1 + x)**(3 - 2 * q))
soft_density = peak(lambda x: np.sqrt(x) / (1 + x)**(3 - 2 * q))
assert abs(soft_flux - 1 / (2 - 2 * q)) < 1e-6
assert abs(soft_density - 1 / (5 - 4 * q)) < 1e-6

# Gaussian analyzer resolution
fwhm = 0.5                 # eV
energy = np.arange(0.0025, 30, 0.005)
sigma = fwhm / np.sqrt(8 * np.log(2))
offset = np.arange(-300, 301) * 0.005
kernel = np.exp(-offset**2 / (2 * sigma**2))
blurred = np.convolve(density(energy / U), kernel / kernel.sum(), "same")
blurred_peak = energy[np.argmax(blurred)]

# Electron-impact ionizer, rough values
v_unit = np.sqrt(2 * U * const.e / (mass_cu * const.atomic_mass)) * 100
electron_energy = 70.0     # eV
v_electron = np.sqrt(2 * electron_energy * const.e / const.m_e) * 100
sigma_ion = 3e-16          # cm2
path = 1.0                 # cm


def ionized(x, electron_density):
    rate = electron_density * sigma_ion * v_electron
    return -np.expm1(-rate * path / (v_unit * np.sqrt(x)))


weak_ne, strong_ne = 1e9, 3e13
weak_probability = ionized(0.2, weak_ne)
weak_peak = peak(lambda x: flux(x) * ionized(x, weak_ne))
strong_peak = peak(lambda x: flux(x) * ionized(x, strong_ne))
assert abs(weak_peak - 0.2) < 1e-3 and abs(strong_peak - 0.5) < 5e-3

# Gas scattering
temperature, distance, sigma_gas = 300.0, 10.0, 2e-15   # K, cm, cm2
torr = const.atm / 760


def free_path(pressure):
    gas_density = pressure * torr / (const.k * temperature) * 1e-6
    return 1 / (gas_density * sigma_gas)


show("Input surface binding energy U (rough, Cu)", U, "eV")
show("Input argon ion energy", ion_energy, "eV")
show("Input copper mass", mass_cu, "u")
show("Input argon mass", mass_ar, "u")
show("Largest recoil energy", recoil_max, "eV")
show("Flux peak energy", U * x_flux, "eV")
show("Density peak energy", U * x_density, "eV")
apparent_U = 2 * U * x_density
show("Apparent U from misread density peak", apparent_U, "eV")
show("U from correct reading, 5 x density peak", 5 * U * x_density, "eV")
show("Speed sqrt(2U/m)", v_unit / 1e5, "km/s")
show("Speed at density peak", v_unit * np.sqrt(x_density) / 1e5, "km/s")
show("Speed at flux peak", v_unit * np.sqrt(x_flux) / 1e5, "km/s")
show("Density-averaged speed", v_unit * mean_speed / 1e5, "km/s")
show("Per-speed density maximum, energy", U * v_density**2, "eV", 3)
show("Per-speed flux maximum, energy", U * v_flux**2, "eV", 3)
for e in (0.7, 1.75, 3.5, 10.0):
    f_rel = flux(e / U) / flux(x_flux)
    n_rel = density(e / U) / density(x_density)
    print(f"At {e:g} eV, relative to peak: flux {f_rel:.3f}, density {n_rel:.3f}")
show("Flux fraction below U", flux_cdf(1.0))
show("Density fraction below U", density_cdf(1.0))
show("Flux fraction above 10 eV, true U", 1 - flux_cdf(10 / U))
show("Flux fraction above 10 eV, misread U", 1 - flux_cdf(10 / apparent_U))
show("Density fraction above 10 eV", 1 - density_cdf(10 / U))
show("Density mean energy, no cutoff", U * mean_density, "eV")
show("Flux mean energy, sharp cutoff", means[0], "eV", 3)
show("Density mean energy, sharp cutoff", means[1], "eV", 3)
print(f"Monte Carlo emitted atoms: {x_out.size}")
print(f"Monte Carlo atoms in snapshot: {x_seen.size}")
show("Cascade count, largest relative error", cascade_error, "", 2)
show("Flux cumulative fraction, largest error", flux_error, "", 2)
show("Density cumulative fraction, largest error", density_error, "", 2)
show("Recovered flux fraction, largest error", recovery_error, "", 2)
show("Emitted count ratio, band at U/5 to band at U/2", flux_ratio, "", 3)
show("Snapshot count ratio, same bands", density_ratio, "", 3)
show("Flux peak with Thompson cutoff factor", cut_flux, "eV", 3)
show("Density peak with Thompson cutoff factor", cut_density, "eV", 3)
show("Softer collision exponent q", q)
show("Flux peak with softer collisions", U * soft_flux, "eV", 3)
show("Density peak with softer collisions", U * soft_density, "eV", 3)
show("Analyzer resolution, full width at half maximum", fwhm, "eV")
show("Density peak after analyzer blur, grid estimate", blurred_peak, "eV", 3)
print(f"Ionizer: {electron_energy:g} eV, {sigma_ion:g} cm2, path {path:g} cm")
show("Weak ionizer electron density", weak_ne, "cm^-3")
show("Weak ionization probability at density peak", weak_probability, "", 3)
show("Weak ionizer signal peak", U * weak_peak, "eV", 3)
show("Saturated limit electron density", strong_ne, "cm^-3")
show("Saturated ionizer signal peak", U * strong_peak, "eV", 3)
print(f"Gas: {temperature:g} K, {sigma_gas:g} cm2, distance {distance:g} cm")
for pressure in (1e-5, 5e-3):
    length = free_path(pressure)
    hit = -np.expm1(-distance / length)
    print(f"At {pressure:g} Torr: free path {length:.3g} cm, scattered {hit:.3g}")
show("Thermal energy kT at 300 K", const.k * temperature / const.e, "eV", 3)
print("tests ok")
```

Running it gives:

```
Input surface binding energy U (rough, Cu): 3.5 eV
Input argon ion energy: 500 eV
Input copper mass: 63.55 u
Input argon mass: 39.95 u
Largest recoil energy: 474 eV
Flux peak energy: 1.75 eV
Density peak energy: 0.7 eV
Apparent U from misread density peak: 1.4 eV
U from correct reading, 5 x density peak: 3.5 eV
Speed sqrt(2U/m): 3.26 km/s
Speed at density peak: 1.458 km/s
Speed at flux peak: 2.305 km/s
Density-averaged speed: 4.151 km/s
Per-speed density maximum, energy: 1.75 eV
Per-speed flux maximum, energy: 3.5 eV
At 0.7 eV, relative to peak: flux 0.781, density 1.000
At 1.75 eV, relative to peak: flux 1.000, density 0.810
At 3.5 eV, relative to peak: flux 0.844, density 0.483
At 10 eV, relative to peak: flux 0.336, density 0.114
Flux fraction below U: 0.25
Density fraction below U: 0.5
Flux fraction above 10 eV, true U: 0.4513
Flux fraction above 10 eV, misread U: 0.2305
Density fraction above 10 eV: 0.2058
Density mean energy, no cutoff: 10.5 eV
Flux mean energy, sharp cutoff: 24.3 eV
Density mean energy, sharp cutoff: 8.98 eV
Monte Carlo emitted atoms: 800276
Monte Carlo atoms in snapshot: 269254
Cascade count, largest relative error: 0.0013
Flux cumulative fraction, largest error: 0.00078
Density cumulative fraction, largest error: 0.0018
Recovered flux fraction, largest error: 0.0022
Emitted count ratio, band at U/5 to band at U/2: 0.767
Snapshot count ratio, same bands: 1.21
Flux peak with Thompson cutoff factor: 1.7 eV
Density peak with Thompson cutoff factor: 0.686 eV
Softer collision exponent q: 0.2
Flux peak with softer collisions: 2.19 eV
Density peak with softer collisions: 0.833 eV
Analyzer resolution, full width at half maximum: 0.5 eV
Density peak after analyzer blur, grid estimate: 0.782 eV
Ionizer: 70 eV, 3e-16 cm2, path 1 cm
Weak ionizer electron density: 1e+09 cm^-3
Weak ionization probability at density peak: 0.00102
Weak ionizer signal peak: 0.7 eV
Saturated limit electron density: 3e+13 cm^-3
Saturated ionizer signal peak: 1.75 eV
Gas: 300 K, 2e-15 cm2, distance 10 cm
At 1e-05 Torr: free path 1.55e+03 cm, scattered 0.00642
At 0.005 Torr: free path 3.11 cm, scattered 0.96
Thermal energy kT at 300 K: 0.0259 eV
tests ok
```
